# How Long to Record a Half-Filled Trap: a program that tests the result

```python
"""
Result under test: the time-averaged occupation of a half-filled two-state trap
has absolute standard error 0.01 after a record of about 5000 correlation times.
General long-record law: record / tau = 2 p (1-p) / error^2.
Symbols: p = mean occupation; tau_c, tau_e = mean empty and filled dwell times;
tau = 1/(1/tau_c + 1/tau_e) = 1/e decay time of the occupation autocovariance.
Generators have rows that sum to zero: entry [i, j] is the rate from i to j.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm


def two_state(tau_c, tau_e):
    return np.array([[-1 / tau_c, 1 / tau_c], [1 / tau_e, -1 / tau_e]])


def stationary(generator):
    size = len(generator)
    matrix = np.vstack([generator.T, np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    return np.linalg.lstsq(matrix, target, rcond=None)[0]


def average_variance(generator, signal, record):
    """Exact variance of a time average, from ordered double integrals."""
    size = len(generator)
    weights = stationary(generator)
    centred = np.diag(signal - weights @ signal)
    zero = np.zeros((size, size))
    block = np.block([[generator, centred, zero],
                      [zero, generator, centred],
                      [zero, zero, generator]])
    corner = expm(block * record)[:size, 2 * size:]
    return 2 * weights @ corner.sum(axis=1) / record**2


def variance_times_record(generator, signal):
    """Long-record limit of variance times record, by a linear solve."""
    weights = stationary(generator)
    centred = signal - weights @ signal
    response = np.linalg.lstsq(generator, -centred, rcond=None)[0]
    return 2 * np.sum(weights * centred * response)


def variance_formula(p, ratio):
    return 2 * p * (1 - p) / ratio * (1 + np.expm1(-ratio) / ratio)


occupation = np.array([0.0, 1.0])
error = 0.01

# Autocovariance and finite-record variance, including unequal dwell times.
for tc, te in [(2.0, 2.0), (1.3, 4.1), (10.0, 10 / 9)]:
    gen = two_state(tc, te)
    p_test = te / (tc + te)
    tau_test = tc * te / (tc + te)
    pi = stationary(gen)
    assert abs(pi[1] - p_test) < 1e-12
    for lag in (0.2, 1.0, 3.0):
        joint = pi[1] * expm(gen * lag)[1, 1]
        law = p_test * (1 - p_test) * np.exp(-lag / tau_test)
        assert abs(joint - pi[1]**2 - law) < 1e-12
    for ratio in (0.5, 5.0, 200.0, 5000.0):
        exact = average_variance(gen, occupation, ratio * tau_test)
        assert np.isclose(exact, variance_formula(p_test, ratio), rtol=1e-6)
    cycle_law = ((1 - p_test)**2 * te**2 + p_test**2 * tc**2) / (tc + te)
    assert np.isclose(variance_times_record(gen, occupation), cycle_law,
                      rtol=1e-9)

# Required record in units of tau; both mean dwells are then 2.
unit_trap = two_state(2.0, 2.0)
long_ratio = 2 * 0.5 * 0.5 / error**2
exact_ratio = brentq(
    lambda x: average_variance(unit_trap, occupation, x) - error**2,
    4000, 6000)
half_count = 1 / (4 * error**2)
root_ratio = half_count + np.sqrt(half_count**2 - 2 * half_count)
assert abs(exact_ratio - root_ratio) < 0.01
assert abs(exact_ratio / long_ratio - 1) < 0.001
error_half_record = np.sqrt(
    average_variance(unit_trap, occupation, long_ratio / 2))

# Simulated records built from individual dwell times.
rng = np.random.default_rng(20)
n_records = 4000
averages = np.empty(n_records)
for i in range(n_records):
    ends = np.cumsum(rng.exponential(2.0, 3000))
    assert ends[-1] > long_ratio
    durations = np.diff(np.minimum(ends, long_ratio), prepend=0.0)
    first_filled = rng.integers(2)
    averages[i] = durations[first_filled::2].sum() / long_ratio
simulated_error = averages.std(ddof=1)
coverage = np.mean(np.abs(averages - 0.5) < 2 * error)
# Sampling error of a standard deviation is 1.1 percent here; allow four.
assert abs(simulated_error / error - 1) < 0.045
assert abs(averages.mean() - 0.5) < 4 * error / np.sqrt(n_records)
assert abs(coverage - (norm.cdf(2) - norm.cdf(-2))) < 0.015

# Worked example, in seconds, nm, eV and K.
tau_c = tau_e = 0.020
tau = tau_c * tau_e / (tau_c + tau_e)
record = long_ratio * tau
cycles = record / (tau_c + tau_e)
temperature = 300.0
k_ev = const.k / const.e
kt = k_ev * temperature
oxide, depth, field_mv_cm = 5.0, 1.0, 3.0

# Periodic sampling: explicit covariance sum against its long-record law.
def sampling_factor(step):
    return step / 2 / np.tanh(step / 2)


for step in (0.1, 1.0, 2.0):
    count = int(round(long_ratio / step))
    decay = 2 * expm(unit_trap * step)[1, 1] - 1
    lags = np.arange(1, count)
    summed = 0.25 / count**2 * (
        count + 2 * np.sum((count - lags) * decay**lags))
    assert np.isclose(summed / error**2, sampling_factor(step), rtol=5e-4)
sample_interval = 0.001
sample_factor = sampling_factor(sample_interval / tau)

# Two equal one-way stages of capture, with the same mean dwell times.
# One-way stages break detailed balance. In a trap at equilibrium, hidden states
# cannot shorten the record at fixed mean dwell times.
staged = np.array([[-2 / tau_c, 2 / tau_c, 0],
                   [0, -2 / tau_c, 2 / tau_c],
                   [1 / tau_e, 0, -1 / tau_e]])
staged_rate = variance_times_record(staged, np.array([0.0, 0.0, 1.0]))
staged_law = 0.25 * (tau_e**2 + tau_c**2 / 2) / (tau_c + tau_e)
assert np.isclose(staged_rate, staged_law, rtol=1e-9)
staged_record = staged_rate / error**2

# Coulomb repulsion of two traps beside the silicon surface, without the gate.
# A metal gate 5 nm from the silicon would lower the two records found below
# to about 55 s (perfect screening) and 280 s (dielectric images).
eps_ox, eps_si = 3.9, 11.7
spacing, tau_neighbour = 5.0, 1.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image = (eps_ox - eps_si) / (eps_ox + eps_si)


def oxide_potential(z):
    return (1 / np.hypot(spacing, z - depth)
            + image / np.hypot(spacing, z + depth)) / eps_ox


def silicon_potential(z):
    return 2 / (eps_ox + eps_si) / np.hypot(spacing, z - depth)


h = 1e-4
flux_ox = eps_ox * (oxide_potential(h) - oxide_potential(-h)) / (2 * h)
flux_si = eps_si * (silicon_potential(h) - silicon_potential(-h)) / (2 * h)
assert np.isclose(oxide_potential(0), silicon_potential(0), rtol=1e-12)
assert np.isclose(flux_ox, flux_si, rtol=1e-6)
u_dielectric = coulomb * oxide_potential(depth)
u_screened = coulomb / eps_ox * (1 / spacing - 1 / np.hypot(spacing, 2 * depth))


def coupled_generator(repulsion):
    states = [(0, 0), (0, 1), (1, 0), (1, 1)]
    gen = np.zeros((4, 4))
    for i, state in enumerate(states):
        for trap, relaxation in enumerate((tau, tau_neighbour)):
            level = repulsion * (state[1 - trap] - 0.5)
            filled = 1 / (1 + np.exp(level / kt))
            new = list(state)
            new[trap] = 1 - state[trap]
            probability = filled if new[trap] else 1 - filled
            gen[i, states.index(tuple(new))] = probability / relaxation
        gen[i, i] = -gen[i].sum()
    return gen


coupled_records, couplings = [], []
first_trap = np.array([0.0, 0.0, 1.0, 1.0])
for repulsion in (u_screened, u_dielectric):
    gen = coupled_generator(repulsion)
    pi = stationary(gen)
    flow = pi[:, None] * gen
    assert np.allclose(flow, flow.T, atol=1e-12)
    assert abs(pi @ first_trap - 0.5) < 1e-12
    b = np.tanh(repulsion / (4 * kt))
    law = (tau + b**2 * tau_neighbour) / (2 * (1 - b**2))
    rate = variance_times_record(gen, first_trap)
    assert np.isclose(rate, law, rtol=1e-8)
    couplings.append(b)
    coupled_records.append(rate / error**2)

# Bias from gate drift and from temperature drift.
def level_bias(shift):
    return abs(1 / (1 + np.exp(shift / kt)) - 0.5)


gate_drift = 0.001
lever = depth / oxide
gate_bias_low = level_bias(lever * gate_drift)
gate_bias_high = level_bias(gate_drift)
assert np.isclose(gate_bias_high, 0.25 * gate_drift / kt, rtol=1e-3)
enthalpy, warming = 0.2, 1.0
exponent = enthalpy / k_ev * (1 / (temperature + warming) - 1 / temperature)
thermal_bias = abs(1 / (1 + np.exp(exponent)) - 0.5)
assert np.isclose(thermal_bias, 0.25 * enthalpy * warming
                  / (kt * temperature), rtol=0.01)

# Threshold reading of two Gaussian levels; noise rms is the unit.
step_noise, offset_fraction = 6.0, 0.1
threshold = step_noise * (0.5 + offset_fraction)
false_filled = norm.sf(threshold)
false_empty = norm.cdf(threshold - step_noise)
reading_bias = 0.5 * (false_filled - false_empty)
mixture = quad(lambda y: 0.5 * (norm.pdf(y) + norm.pdf(y - step_noise)),
               threshold, step_noise + 12)[0]
assert abs(mixture - 0.5 - reading_bias) < 1e-8

# Gate tunnelling relative to channel tunnelling, through a tilted barrier.
barrier, mass_ratio, activation = 3.1, 0.4, 0.4
field = 0.1 * field_mv_cm
decay_scale = 2e-9 * np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar


def barrier_action(start, end):
    return decay_scale * 2 / (3 * field) * (
        (barrier - field * start)**1.5 - (barrier - field * end)**1.5)


numeric_action = decay_scale * quad(
    lambda x: np.sqrt(barrier - field * x), depth, oxide)[0]
assert np.isclose(numeric_action, barrier_action(depth, oxide), rtol=1e-9)
tunnel_ratio = np.exp(barrier_action(0, depth) - barrier_action(depth, oxide))
gate_rate_allowance = tunnel_ratio * np.exp(activation / kt)
assert gate_rate_allowance < 0.001
leaky = two_state(tau_c, tau_e / (1 + gate_rate_allowance))
gate_exchange_bias = abs(stationary(leaky)[1] - 0.5)

# Thermally activated correlation time at a warm operating temperature.
hot = const.convert_temperature(85, "Celsius", "Kelvin")
hot_tau = tau * np.exp(activation / k_ev * (1 / hot - 1 / temperature))
hot_record = long_ratio * hot_tau

print(f"Target absolute standard error: {error:.2f} (occupation)")
print(f"Long-record requirement: {long_ratio:.0f} correlation times")
print(f"Finite-record requirement: {exact_ratio:.2f} correlation times")
print(f"Independent readings needed: {0.25 / error**2:.0f} (count)")
print(f"Error after half the long record: {error_half_record:.5f} (occupation)")
print(f"Requirement at p=0.1: {2 * 0.1 * 0.9 / error**2:.0f} correlation times")
print(f"Simulated records: {n_records} (count)")
print(f"Simulated standard error: {simulated_error:.5f} (occupation)")
print(f"Simulated share within 0.02 of half: {100 * coverage:.1f} %")
print(f"Mean capture time: {1e3 * tau_c:.1f} ms")
print(f"Mean emission time: {1e3 * tau_e:.1f} ms")
print(f"Correlation time: {1e3 * tau:.1f} ms")
print(f"Required record: {record:.1f} s")
print(f"Mean number of capture-emission cycles: {cycles:.0f} (count)")
print(f"Temperature: {temperature:.0f} K; thermal energy: {1e3 * kt:.2f} meV")
print(f"Oxide thickness: {oxide:.1f} nm; trap depth: {depth:.1f} nm")
print(f"Oxide field: {field_mv_cm:.1f} MV/cm")
print(f"Sampling interval: {1e3 * sample_interval:.1f} ms")
print(f"Record factor from sampling: {sample_factor:.5f} (ratio)")
print(f"Record with one-way two-stage capture: {staged_record:.1f} s")
print(f"Neighbour spacing: {spacing:.1f} nm")
print(f"Neighbour relaxation time: {tau_neighbour:.1f} s")
print(f"Relative permittivity, oxide: {eps_ox:.1f}; silicon: {eps_si:.1f}")
print(f"Repulsion, perfect channel screening: {1e3 * u_screened:.2f} meV")
print(f"Coupling b, perfect screening: {couplings[0]:.4f} (ratio)")
print(f"Long-record estimate, perfect screening: {coupled_records[0]:.1f} s")
print(f"Repulsion, dielectric images only: {1e3 * u_dielectric:.2f} meV")
print(f"Coupling b, dielectric images only: {couplings[1]:.4f} (ratio)")
print(f"Long-record estimate, dielectric images only: {coupled_records[1]:.0f} s")
print(f"Gate drift: {1e3 * gate_drift:.1f} mV; oxide lever arm: {lever:.2f}")
print(f"Gate-drift bias, oxide lever arm: {gate_bias_low:.5f} (occupation)")
print(f"Gate-drift bias, full level shift: {gate_bias_high:.5f} (occupation)")
print(f"Temperature change: {warming:.1f} K; enthalpy gap: {enthalpy:.1f} eV")
print(f"Bias from temperature change: {thermal_bias:.5f} (occupation)")
print(f"Step over noise rms: {step_noise:.1f} (ratio)")
print(f"Threshold offset over step: {offset_fraction:.2f} (ratio)")
print(f"Bias from threshold offset: {reading_bias:.5f} (occupation)")
print(f"Tunnel barrier: {barrier:.1f} eV; mass: {mass_ratio:.1f} electron masses")
print(f"Gate/channel tunnelling ratio: {tunnel_ratio:.2e} (ratio)")
print(f"Thermal barrier: {activation:.1f} eV")
print(f"Gate rate with barrier removed: {gate_rate_allowance:.2e} (ratio)")
print(f"Bias from that gate rate: {gate_exchange_bias:.2e} (occupation)")
print(f"Warm operating temperature: {hot:.2f} K")
print(f"Correlation time when warm: {1e3 * hot_tau:.3f} ms")
print(f"Required record when warm: {hot_record:.2f} s")
print("PASS")
```

Printed output:

```
Target absolute standard error: 0.01 (occupation)
Long-record requirement: 5000 correlation times
Finite-record requirement: 4999.00 correlation times
Independent readings needed: 2500 (count)
Error after half the long record: 0.01414 (occupation)
Requirement at p=0.1: 1800 correlation times
Simulated records: 4000 (count)
Simulated standard error: 0.00992 (occupation)
Simulated share within 0.02 of half: 96.0 %
Mean capture time: 20.0 ms
Mean emission time: 20.0 ms
Correlation time: 10.0 ms
Required record: 50.0 s
Mean number of capture-emission cycles: 1250 (count)
Temperature: 300 K; thermal energy: 25.85 meV
Oxide thickness: 5.0 nm; trap depth: 1.0 nm
Oxide field: 3.0 MV/cm
Sampling interval: 1.0 ms
Record factor from sampling: 1.00083 (ratio)
Record with one-way two-stage capture: 37.5 s
Neighbour spacing: 5.0 nm
Neighbour relaxation time: 1.0 s
Relative permittivity, oxide: 3.9; silicon: 11.7
Repulsion, perfect channel screening: 5.28 meV
Coupling b, perfect screening: 0.0510 (ratio)
Long-record estimate, perfect screening: 63.2 s
Repulsion, dielectric images only: 39.56 meV
Coupling b, dielectric images only: 0.3650 (ratio)
Long-record estimate, dielectric images only: 826 s
Gate drift: 1.0 mV; oxide lever arm: 0.20
Gate-drift bias, oxide lever arm: 0.00193 (occupation)
Gate-drift bias, full level shift: 0.00967 (occupation)
Temperature change: 1.0 K; enthalpy gap: 0.2 eV
Bias from temperature change: 0.00643 (occupation)
Step over noise rms: 6.0 (ratio)
Threshold offset over step: 0.10 (ratio)
Bias from threshold offset: -0.00402 (occupation)
Tunnel barrier: 3.1 eV; mass: 0.4 electron masses
Gate/channel tunnelling ratio: 1.54e-12 (ratio)
Thermal barrier: 0.4 eV
Gate rate with barrier removed: 8.09e-06 (ratio)
Bias from that gate rate: 2.02e-06 (occupation)
Warm operating temperature: 358.15 K
Correlation time when warm: 0.811 ms
Required record when warm: 4.05 s
PASS
```
